# Transitivity of band offsets and its breaking by interface dipoles

Take silicon, SiO2 and HfO2 with electron affinities of 4.0, 0.9 and 2.5 eV, and suppose that their vacuum levels line up wherever two of them meet. An electron at the conduction edge then climbs $4.0-0.9=3.1$ eV on going from Si into SiO2, and $0.9-2.5=-1.6$ eV on going from SiO2 into HfO2. The total is 1.5 eV. A direct Si|HfO2 interface gives $4.0-2.5=1.5$ eV, the same number. The affinity of SiO2 entered once with each sign and dropped out. Nothing here depends on the vacuum level being the correct reference: any level that belongs to each solid by itself, and that lines up at every interface, would cancel in the same way.

To state this generally, let all energies be electron energies, and let $R_i$ be some reference level of solid $i$. The valence edge measured from it, $v_i=E_v(i)-R_i$, is a bulk number. Consider an abrupt, laterally uniform interface $i|j$ with $i$ on the left and flat bands on both sides. The offset is

$$O_{ij}=E_v(j)-E_v(i)=(v_j+R_j)-(v_i+R_i)=v_j-v_i+t_{ij},\qquad t_{ij}=R_j-R_i .$$

Here $t_{ij}$ is the step of the reference level at that interface. Reading the same physical interface from right to left gives $O_{ji}=-O_{ij}$ and $t_{ji}=-t_{ij}$. If growing $j$ on $i$ produces a different atomic structure from growing $i$ on $j$, these are two interfaces, and the sign rule does not connect them.

Now add the offsets around a cycle of three solids:

$$K_{ijk}=O_{ij}+O_{jk}+O_{ki}=(v_j-v_i)+(v_k-v_j)+(v_i-v_k)+t_{ij}+t_{jk}+t_{ki}=t_{ij}+t_{jk}+t_{ki}.$$

If the reference levels line up at every interface, each $t$ is zero, so $K_{ijk}=0$. Because $O_{ki}=-O_{ik}$, this is the transitivity rule

$$O_{ik}=O_{ij}+O_{jk}.$$

A conduction offset differs from the valence offset by $G_j-G_i$, where $G$ is the band gap. These differences also cancel around the cycle, so the conduction offsets have the same closure $K$.

The converse shows what kind of dipole does harm. Suppose that $K=0$ for every triple. Choose one solid $o$, and set $s_i=t_{oi}$ and $s_o=0$. The closure of $o,i,j$ reads

$$0=t_{oi}+t_{ij}+t_{jo}=s_i+t_{ij}-s_j,\qquad\text{so}\qquad t_{ij}=s_j-s_i .$$

The new reference levels $R_i'=R_i-s_i$ then satisfy $R_j'-R_i'=t_{ij}-(s_j-s_i)=0$. Transitivity for all triples is therefore equivalent to the existence of a universal bulk reference. An interface dipole that splits into one number per solid is harmless, since it can be absorbed into the reference. The part that cannot be split in this way breaks the rule.

The number of independent conditions follows. There are $n(n-1)/2$ steps among $n$ solids. The harmless ones are described by $n$ numbers $s_i$ with an irrelevant common constant, which leaves $n-1$ parameters. The difference, $(n-1)(n-2)/2$, is the number of independent closures: 3 for four solids and 10 for six.

When $K\neq0$, one may still ask for the best universal scale. For three solids, define the errors $\epsilon_{ij}=t_{ij}-(s_j-s_i)$. The $s$ terms cancel around the cycle, so the three errors add up to $K$, and the largest of them cannot be smaller in magnitude than $|K|/3$. The bound is reached by taking $s_A=0$, $s_B=t_{AB}-K/3$ and $s_C=s_B+t_{BC}-K/3$. The first two errors are then $K/3$, and the third is $K-2K/3=K/3$.

A nonzero closure does not make the potential multivalued. If the three solids are joined into a ring, the valence edge must return to its starting value after one circuit. The interface steps contribute $K$, so the changes of the edge inside the solids must add up to $-K$. Fields appear there, and flat bands cannot hold in all three solids at once.

A bulk reference can be constructed from the charge density. Build each solid from identical planar blocks with spacing $a_i$, and let $\lambda_i(z)$ be the laterally averaged charge density of one block. Require each block to be neutral and free of a dipole moment along $z$. With $W=-e\phi$ the electrostatic energy of an electron, Poisson's equation is $W''=e\lambda_i/\varepsilon_0$. Starting from $W=W'=0$ on the left of the block, the value on its right is

$$W(z)=\frac{e}{\varepsilon_0}\int (z-z')\lambda_i(z')\,dz'
=\frac{e}{\varepsilon_0}\left[z\int\lambda_i\,dz'-\int z'\lambda_i\,dz'\right]=0 .$$

A block thus leaves the potential outside itself unchanged. In a periodic solid, the tails of neighbouring blocks that enter one cell add up to the integral over a single complete block. Two integrations by parts, whose boundary terms vanish because $W=0$ outside the block, give the mean energy

$$U_i=\frac1{a_i}\int W\,dz=\frac1{a_i}\int\frac{z^2}{2}W''\,dz=\frac{e}{2\varepsilon_0a_i}\int z^2\lambda_i(z)\,dz .$$

If the charge density of a junction is the superposition of the blocks of its two solids, the mean energy deep inside solid $i$ is $U_i$ whatever its neighbour is. The distance from this mean to the valence edge is a property of the bulk bands. Both parts are bulk numbers, and the offsets are transitive. The division into blocks is not unique. Adding $c\,[g(z-a_i)-2g(z)+g(z+a_i)]$ to each block, with $g$ a normalized symmetric profile and $c$ a charge per area, leaves the periodic density unchanged but shifts $U_i$ by $eca_i/\varepsilon_0$. So $U_i$ is a bulk number only for a stated choice of block, and the condition is that each solid keeps the same blocks at all its interfaces.

Real bonding rearranges charge. Let $\delta\lambda$ be the difference between the true density and the superposition, localized at the interface and neutral in total. The expression for $W(z)$ above then keeps its second term, and the step from left to right is

$$\Delta W=-\frac{e}{\varepsilon_0}\int z\,\delta\lambda(z)\,dz .$$

Positive charge displaced to the right lowers electron energies on the right. This moment belongs to a pair of solids, and nothing forces it to be a difference of two bulk numbers.

Both statements were tested by integrating Poisson's equation for model planes of positive cores and electron clouds, which represent no material. The formula gives $U_A=-4.117$, $U_B=-5.067$ and $U_C=-3.562$ eV. The integrated steps were $-0.950$, $1.504$ and $0.554$ eV for $A|B$, $B|C$ and $A|C$, and indeed $-0.950+1.504-0.554=0$. Rearrangements were then added with steps of $-0.688$, $1.203$ and $-0.344$ eV. The closure became 0.860 eV, the sum $-0.688+1.203+0.344$ up to rounding. In a trilayer $A|B|C$, the levels of $C$ lay higher relative to $A$ by the same 0.860 eV than in the direct junction $A|C$.

A simple model of pair-specific charge lets electrons pass between gap states near an interface. At a metal contact these are tails of the metal's band states. At an ideal interface of two insulators or semiconductors, the gap common to both holds no such tails, and the gap states of the model then stand for the polarization of the interface bonds. Their common Fermi level below belongs to this neutral model interface and is not the Fermi level set by doping. Use vacuum levels as references, each for one specified surface of its solid. Let $b_i$ be the branch point measured from vacuum, that is, the filling level at which the gap states of solid $i$ are neutral. Let $p_{ij}$ be a structural step, due to the arrangement of the atoms and present before any transfer. The branch points are then misaligned by

$$m_0=b_j-b_i+p_{ij}.$$

Choosing another surface of $i$ would shift $b_i$ and $p_{ij}$ by the same amount, and choosing another surface of $j$ would shift $b_j$ and $p_{ij}$ by opposite amounts. Either way $m_0$ is unchanged.

Let the gap states have constant densities $D_i$ and $D_j$ per area and energy. If $m_0>0$, then $n$ electrons per area move from $j$ to $i$. Their common Fermi level ends up $n/D_i$ above the branch point of $i$ and $n/D_j$ below that of $j$. The remaining misalignment is therefore

$$m=\frac n{D_i}+\frac n{D_j}=\frac nD,\qquad \frac1D=\frac1{D_i}+\frac1{D_j}.$$

The transfer leaves positive charge on the right and negative charge on the left, separated by $d$ in a layer of relative permittivity $\varepsilon$. Electron energies on the right fall by $e^2nd/(\varepsilon_0\varepsilon)$. Substituting $n=Dm$ gives

$$m=m_0-\frac{e^2Dd}{\varepsilon_0\varepsilon}\,m,\qquad m=S m_0,\qquad S=\frac{1}{1+e^2Dd/(\varepsilon_0\varepsilon)} .$$

After contact the branch points differ by $b_j-b_i+t_{ij}$, and this must equal $m$. Hence

$$t_{ij}=S_{ij}(b_j-b_i+p_{ij})-(b_j-b_i).$$

The last bracket cancels around a cycle, which leaves

$$K=S_{AB}(b_B-b_A+p_{AB})+S_{BC}(b_C-b_B+p_{BC})+S_{CA}(b_A-b_C+p_{CA}).$$

With few gap states, $S\to1$, and $K$ tends to the sum of the structural steps. With very many, $S\to0$ at all three interfaces: the branch points line up, structural steps are screened out, and $K\to0$. If $S$ has one common value and there are no structural steps, the branch points cancel and $K=0$, even though every interface may carry a dipole. If instead $S_{AB}=S_{BC}=S_1$ and $S_{CA}=S_2$, still without structural steps, then

$$K=S_1(b_C-b_A)+S_2(b_A-b_C)=(S_1-S_2)(b_C-b_A).$$

Unequal screening then breaks transitivity unless $b_A=b_C$. In the general case the terms may also cancel by accident.

For the gate stack, let $A$, $B$ and $C$ be Si, SiO2 and HfO2. Rough typical branch points are $-4.9$, $-5.4$ and $-4.6$ eV from vacuum. The dipole layers have $d=0.3$ nm and $\varepsilon=3$. At SiO2|HfO2 there is also a structural dipole of $5\times10^{13}$ charges per cm² displaced by 0.1 nm, with its positive side in HfO2. Its bare step is $p_{BC}=-0.302$ eV; the other structural steps are set to zero.

The combined densities $D$ are taken as $1.0\times10^{13}$, $1.2\times10^{13}$ and $5.0\times10^{13}$ cm⁻² eV⁻¹ for Si|SiO2, SiO2|HfO2 and Si|HfO2. Because a dipole step is proportional to charge times separation, the first density gives $e^2Dd/(\varepsilon_0\varepsilon)=0.302\times(1/5)\times(0.3/0.1)=0.181$. Thus $S_{AB}=1/1.181=0.847$. The same scaling gives $S_{BC}=0.822$ and $S_{AC}=0.525$. The steps of the vacuum level are

$$\begin{aligned}
t_{AB}&=0.847(-0.5)+0.5=0.077\ \text{eV},\\
t_{BC}&=0.822(0.8-0.302)-0.8=-0.391\ \text{eV},\\
t_{AC}&=0.525(0.3)-0.3=-0.142\ \text{eV},
\end{aligned}$$

up to rounding in the last digit. Filling discrete gap levels from the bottom, with the dipole adjusted until it agreed with the transferred charge, gave the same three steps. At Si|SiO2, with equal densities on the two sides, the common level lies 0.21 eV below the silicon branch point, at $-5.11$ eV, just under the silicon valence edge at $-5.1$ eV. The constant density there is a linear response coefficient and not a literal set of levels inside the silicon gap.

The conduction offset is $\chi_i-\chi_j+t_{ij}$, with $\chi$ the affinity. It comes to 3.18 eV for Si|SiO2, $-1.99$ eV for SiO2|HfO2 and 1.36 eV for Si|HfO2. The route through SiO2 gives 1.19 eV in total, and the closure is

$$K=0.077-0.391+0.142\approx-0.17\ \text{eV}.$$

Gap states alone would give $+0.08$ eV. The structural dipole adds $0.822\times(-0.302)=-0.25$ eV and reverses the sign. Even the best universal scale for these three offsets has a largest error of $|K|/3\approx0.06$ eV. When the three interfaces were given equal gap-state densities and no structural dipole, the steps were 0.133, $-0.213$ and $-0.080$ eV. These are not zero, yet they close: $0.133-0.213+0.080=0$.

The closure appears as a voltage when an interlayer is inserted. Let $\Phi_M$ and $\Phi_S$ be the work functions of gate metal and silicon, and let $T$ be the sum of all vacuum-level steps from silicon to metal. A gate voltage $V$ sets the metal Fermi level $eV$ below that of silicon. With no field in any layer outside the interface dipoles,

$$-eV_{FB}=T-\Phi_M+\Phi_S,\qquad V_{FB}=\frac{\Phi_M-\Phi_S-T}{e}.$$

Keep the metal, the HfO2|metal interface and the silicon doping fixed. Replacing Si|HfO2 by Si|SiO2|HfO2 changes $T$ by $t_{AB}+t_{BC}-t_{AC}=K$, so

$$\Delta V_{FB}=-K/e\approx+0.17\ \text{V}.$$

A finite-difference solution for 1 nm of SiO2 and 2 nm of HfO2 gave 0.171 V, and the same value with the SiO2 twice as thick. Thickness drops out because the layers carry no field at flat band.

Fixed charge behaves differently. A positive areal number $N$ at the Si|SiO2 interface requires a field in all layers up to the gate, and shifts $V_{FB}$ by $-(eN/\varepsilon_0)\sum_l h_l/\varepsilon_l$, where $h_l$ are the thicknesses between charge and gate. Take relative permittivities of 3.9 for SiO2 and 20 for HfO2, and keep $\varepsilon=3$ in the dipole layers, which occupy 0.45 nm of the 3 nm between charge and gate. The sum is then $0.45/3+0.70/3.9+1.85/20=0.422$ nm, and for $10^{12}$ cm⁻² the shift is $-0.076$ V if the gap-state charge is held fixed. The response of this charge at Si|SiO2 and SiO2|HfO2 to the added field would reduce the size of the shift by about 0.005 V. A response at the metal contact, which is left out here, could reduce it further. If this charge came in with the interlayer and was absent from the direct stack, the observed change would be about 0.10 V instead of 0.17 V. Varying the oxide thickness at fixed $N$ and fixed interface structure separates the two contributions, since only the charge term then changes.

The layer thicknesses are typical of silicon gate stacks with a SiO2 interlayer of about 1 nm under a few nanometres of HfO2. Conduction offsets on silicon are roughly 3 eV for SiO2 and 1.5 eV for HfO2, and the model's 3.2 and 1.4 eV are of that size. The gap-state densities are uncertain inputs. They represent interface polarization and are far above the trap densities of a good finished Si|SiO2 interface, which are a different quantity. Real levels of such density would fill to the silicon Fermi level and in general leave a net interface charge, and the flat-band shift would no longer be $-K/e$. Halving or doubling all of them together moves $K$ to $-0.22$ or $-0.13$ eV, but the changes then partly cancel. Varying each of the three independently within a factor of two spreads $K$ from $-0.32$ to $-0.02$ eV, and the part due to gap states alone from $-0.11$ to $+0.25$ eV. Independent errors of $\pm0.2$ eV in the three branch points spread $K$ from $-0.30$ to $-0.04$ eV. Real stacks can also contain fixed oxide charge, which for these layers costs 0.08 V per $10^{12}$ cm⁻² if it sits at the Si|SiO2 interface. A direct Si|HfO2 interface is also hard to realize, because a thin silicon oxide readily forms there, so the reference stack of the comparison is partly an idealization.

Two further corrections, from an applied field and from heating, are smaller for these numbers. At 5 MV/cm in the SiO2, and with the same displacement field at all three interfaces, the response of the gap-state charge changes $K$ by 0.03 eV in magnitude. A rise of the silicon branch point by 0.3 meV/K over 100 K, a rough allowance for heating, changes it by $-0.01$ eV. Treating the two SiO2 interfaces as independent requires their gap states not to overlap. The SiO2 branch point lies 4.5 eV below the conduction edge, in the middle of a 9 eV gap, and a two-band estimate gives an effective barrier of $4.5(1-4.5/9)=2.25$ eV. With a tunnelling mass of half the electron mass, the gap-state density at this energy falls by a factor of about $2\times10^{-5}$ across 1 nm, and by $5\times10^{-4}$ across the 0.7 nm between the dipole layers. Midgap is where the decay is fastest; 1 eV from a band edge the factor across 1 nm is about $10^{-3}$. This estimate does not cover a structural transition region, which could fill much of so thin a layer.

The weakest element is the structural dipole. Its bare field, 0.302 V over 0.1 nm, is 30 MV/cm, above the roughly 10 MV/cm at which SiO2 films break down. A breakdown criterion for a film does not apply over one atomic distance, but neither is a constant permittivity secure there. The step of 0.3 eV is therefore a one-figure input, and both the sign and the size of $K$ in this example depend on it: halving or doubling it gives $K=-0.05$ or $-0.42$ eV, a spread somewhat wider than that from the densities or the branch points. The numerical output lists the values for each interface.

## Calculated quantities

```
Independent closures for 4 solids: 3
Independent closures for 6 solids: 10
Block model mean levels A, B, C (eV): -4.117 -5.067 -3.562
Block model Poisson steps AB, BC, AC (eV): -0.950 1.504 0.554
Block closure without dipoles below 1e-4 eV: True
Block model added dipole steps AB, BC, AC (eV): -0.688 1.203 -0.344
Block closure with dipoles: 0.860 eV
Block shift of C on inserting B: 0.860 eV
Gate stack inputs are rough typical values
Si: affinity 4.0, gap 1.1, branch point -4.9 eV from vacuum
SiO2: affinity 0.9, gap 9.0, branch point -5.4 eV from vacuum
HfO2: affinity 2.5, gap 5.8, branch point -4.6 eV from vacuum
Dipole layer: d = 0.3 nm, relative permittivity 3.0
Structural dipole: 5.0e+13 cm^-2 over 0.1 nm, bare step -0.302 eV
Si|SiO2: D left 2.0e+13, right 2.0e+13, combined 1.0e+13 cm^-2 eV^-1
Si|SiO2: S = 0.847, electrons moved right to left -4.24e+12 cm^-2
Si|SiO2: vacuum step formula 0.077, level filling 0.077 eV
Si|SiO2: conduction offset 3.177, valence offset -4.723 eV
SiO2|HfO2: D left 2.0e+13, right 3.0e+13, combined 1.2e+13 cm^-2 eV^-1
SiO2|HfO2: S = 0.822, electrons moved right to left 4.92e+12 cm^-2
SiO2|HfO2: vacuum step formula -0.391, level filling -0.391 eV
SiO2|HfO2: conduction offset -1.991, valence offset 1.209 eV
Si|HfO2: D left 1.0e+14, right 1.0e+14, combined 5.0e+13 cm^-2 eV^-1
Si|HfO2: S = 0.525, electrons moved right to left 7.88e+12 cm^-2
Si|HfO2: vacuum step formula -0.142, level filling -0.142 eV
Si|HfO2: conduction offset 1.358, valence offset -3.342 eV
Closure K: formula -0.171, level filling -0.171 eV
K from gap states alone: 0.076 eV
Change of K due to structural dipole: -0.248 eV
Equal-response vacuum steps AB, BC, AC (eV): 0.133 -0.213 -0.080
Equal-response closure below 0.002 eV: True
Smallest possible largest error of a universal scale: 0.057 eV
Layers: SiO2 1.0 nm (permittivity 3.9), HfO2 2.0 nm (permittivity 20.0)
Flat-band shift on inserting SiO2: 0.171 V
Same shift with SiO2 twice as thick: 0.171 V
Fixed charge +1e+12 cm^-2 at Si|SiO2: flat-band shift -0.076 V
K with all gap-state densities halved: -0.215 eV
K with all gap-state densities doubled: -0.126 eV
Size of K change at 5 MV/cm in SiO2: 0.028 eV
K change for Si branch drift 0.3 meV/K over 100 K: -0.010 eV
Tunnelling mass 0.5 m_e, two-band barrier 2.25 eV, decay constant 5.43 nm^-1
Gap-state density overlap across SiO2: 1.9e-05
Bare field inside structural dipole: 30 MV/cm
```
